\section*{Semigrand Monte Carlo of Coherent Alloy Films with Normal-Cell Moves}

\section{A column of free atoms}

Take $N$ atoms that do not interact, in a cell of fixed area $\mathcal A$ and variable height $L$, under normal pressure $P$. Each may be of species A or B, and turning an A into a B is rewarded by $\Delta\mu^*$. For one choice of species the normal coordinates contribute
\begin{equation}
\int_0^L dz_1\cdots\int_0^L dz_N\,e^{-\beta P\mathcal A L}=L^N e^{-\beta P\mathcal A L},\qquad \beta=1/kT .
\end{equation}
Since $\int_0^\infty L^n e^{-bL}dL=n!/b^{n+1}$,
\begin{equation}
\langle L\rangle=\frac{(N+1)!/b^{N+2}}{N!/b^{N+1}}=\frac{N+1}{b},\qquad b=\beta P\mathcal A .
\end{equation}
A simulation that stores scaled coordinates $s_i=z_i/L$ and accepts height changes on the pressure work $P\mathcal A\Delta L$ alone samples $e^{-bL}$ and finds $\langle L\rangle=1/b$, too small by a factor $N+1$. The species are independent, with B fraction $x=1/(1+e^{-\beta\Delta\mu^*})$.

In a crystal, bonds hold $L$ near a finite value and the same omission does less damage. It leaves a false normal stress that does not vanish for large cells.

\section{The ensemble}

The film is a defect-free crystal, periodic along its normal $z$, with classical nuclei. It represents film interior, without surface, steps or interface. The substrate fixes both in-plane cell lengths. At fixed composition and height,
\begin{equation}
Q=\frac{1}{N_A!N_B!\,\Lambda_A^{3N_A}\Lambda_B^{3N_B}}\int d^{3N}r\,e^{-\beta U},\qquad \Lambda_i=\frac{h}{\sqrt{2\pi m_ikT}} .
\end{equation}
Now let $N_B$ vary at fixed $N=N_A+N_B$, with weight $e^{\beta\Delta\mu N_B}$, $\Delta\mu=\mu_B-\mu_A$. There are $N!/(N_A!N_B!)$ ways to assign species to labelled atoms, and relabelling shows that all give the same integral. Hence
\begin{equation}
\sum_{N_B}\frac{1}{N_A!N_B!}(\cdots)=\frac1{N!}\sum_{\text{assignments}}(\cdots),
\end{equation}
and $N!$ is a constant. The masses give
\begin{equation}
\Lambda_A^{-3N_A}\Lambda_B^{-3N_B}=\Lambda_A^{-3N}\left(\frac{m_B}{m_A}\right)^{3N_B/2},
\end{equation}
which is absorbed in
\begin{equation}
\Delta\mu^*=\Delta\mu+\tfrac32kT\ln\frac{m_B}{m_A}.
\end{equation}
With $z_i=Ls_i$, $dz_1\cdots dz_N=L^N ds_1\cdots ds_N$; the in-plane Jacobian is constant. Taking $dL$ as the measure for the height, the target density is
\begin{equation}
w=L^N\exp\{-\beta[U+P\mathcal AL-\Delta\mu^*N_B]\}. \label{target}
\end{equation}

\section{Acceptance ratios}

If a move $o\to n$ is proposed with density $T(o\to n)$, detailed balance $w_oT(o\to n)\,\mathrm{acc}(o\to n)=w_nT(n\to o)\,\mathrm{acc}(n\to o)$ is met by
\begin{equation}
\mathrm{acc}(o\to n)=\min\left[1,\frac{w_n\,T(n\to o)}{w_o\,T(o\to n)}\right]. \label{metro}
\end{equation}

\paragraph{Atoms.} A symmetric displacement, a species flip of a given atom, or both at once has equal forward and reverse densities:
\begin{equation}
\mathrm{acc}=\min\{1,\exp[-\beta(\Delta U-\Delta\mu^*\Delta N_B)]\}.
\end{equation}
Suppose instead that the direction of change is drawn first, with probability $\frac12$, and then an atom of the source species. For A$\to$B the forward probability is $\frac12/N_A$. The new state has $N_B+1$ B atoms, so the reverse is $\frac12/(N_B+1)$. The exponential gains the factor $N_A/(N_B+1)$; for B$\to$A it gains $N_B/(N_A+1)$. If no source atom exists, the move is rejected.

\paragraph{Height, affine map.} Keep all $s_i$ and draw $L'$ uniformly and symmetrically about $L$. From \eqref{target},
\begin{equation}
\mathrm{acc}=\min\left\{1,\exp\left[-\beta(\Delta U+P\mathcal A\Delta L)+N\ln\frac{L'}{L}\right]\right\}. \label{affine}
\end{equation}
If the step is symmetric in $\ln L$, with density $g$, then $T(L\to L')=g/L'$ and $T(L'\to L)=g/L$. Their ratio, reverse over forward, is $L'/L$, and $N$ becomes $N+1$.

\paragraph{Height, rigid planes.} In a crystal without diffusion one may write $z_i=L\zeta_i+u_i$, with lattice positions $\zeta_i$, and keep the displacements $u_i$. Let $\rho_i=z_i-z_1$. The energy does not depend on $z_1$, whose range is $L$, so the density in $(L,\rho_2,\dots,\rho_N)$ is $L\,e^{-\beta(\cdots)}$. The map shifts each $\rho_i$ by $(\zeta_i-\zeta_1)(L'-L)$, with unit Jacobian, so the logarithm has coefficient 1. The affine map stretches $N-1$ relative coordinates; its Jacobian $(L'/L)^{N-1}$ times the density factor $L'/L$ restores the coefficient $N$. The coefficient thus belongs to the map as much as to the ensemble.

\paragraph{Test on a ring.} Three atoms on a periodic line, with $s_i=0$ or 1 now denoting species, gaps $g_i$ and $kT=1$, have
\begin{equation}
U=\sum_{i=1}^3\left[\tfrac{25}{2}\bigl(g_i-1-0.1(s_i+s_{i+1})\bigr)^2+0.5\,s_is_{i+1}\right],
\end{equation}
with $P\mathcal A=0.8$ and $\Delta\mu^*=0.6$. Quadrature over the gaps gives $\langle L\rangle=3.2418$ and $\langle N_B\rangle=1.5015$. Sampling gives 3.2411 and 1.5006 (affine, random atom), 3.2408 and 1.5001 (logarithmic steps, species first), and 3.2396 and 1.4986 (rigid planes). The tests allowed deviations of 0.006 and 0.012. A coefficient wrong by one multiplies the density by $L^{\pm1}$ and moves the mean by about $\mathrm{Var}(L)/L\approx(3/25)/3.24=0.04$ at fixed species, well outside the allowance.

\section{What an error in the exponent costs}

Define stress as positive in tension,
\begin{equation}
\sigma_{\alpha\alpha}=\frac1V\left(\frac{\partial U}{\partial\varepsilon_{\alpha\alpha}}-NkT\right),\qquad V=\mathcal AL .
\end{equation}
At fixed $s_i$, $\partial U/\partial L=L^{-1}\partial U/\partial\varepsilon_{zz}$. The density vanishes at both ends of the $L$ range, so the integral of $\partial w/\partial L$ is zero:
\begin{equation}
0=\left\langle\frac NL-\frac{\beta}{L}\frac{\partial U}{\partial\varepsilon_{zz}}-\beta P\mathcal A\right\rangle .
\end{equation}
Multiplication by $-kT/\mathcal A$ gives $\langle\sigma_{zz}\rangle=-P$. If an affine move omits the logarithm, the term $N/L$ is absent. The density at $L\to0$ is then no longer exactly zero, but it is negligible for a crystal, whose energy rises steeply on collapse. Hence $\langle V^{-1}\partial U/\partial\varepsilon_{zz}\rangle=-P$ and
\begin{equation}
\langle\sigma_{zz}\rangle_{\rm omitted}=-P-NkT\langle1/V\rangle . \label{false}
\end{equation}

To find the error in $L$ at fixed composition, expand the free energy about its minimum as $\frac12VC_{11}(\delta L/L)^2$. Then $\mathrm{Var}(L)=kTL^2/(VC_{11})$. Removing $L^N$ adds $-N\,\delta L/L$ to the logarithm of this Gaussian, which shifts its mean by
\begin{equation}
\frac{\delta L}{L}=-\frac{N\,\mathrm{Var}(L)}{L^2}=-\frac{NkT}{VC_{11}} . \label{shift}
\end{equation}
This is independent of cell size at fixed density. Confusing $N$ with $N+1$ costs a fraction $1/N$ of it and vanishes for large cells.

Composition errors follow from the response to $\Delta\mu^*$. Differentiating $\langle N_B\rangle=kT\,\partial\ln Z/\partial\Delta\mu^*$ once more gives
\begin{equation}
\chi=\frac{\partial x}{\partial\Delta\mu^*}=\frac{\beta}{N}\mathrm{Var}(N_B).
\end{equation}

\section{The low-temperature limit}

For a cubic cell of eight atoms all $2^8=256$ occupations can be summed. Fix one atom. The other 21 coordinates and the height $c$ have an energy minimum $U_{\min}$ with Hessian $H$. The Gaussian integral is $(2\pi kT)^{11}/\sqrt{\det H}$, and free translation supplies a factor $c$:
\begin{equation}
Z\propto\sum_{\rm occ.}\frac{c_{\min}}{\sqrt{\det H}}\,e^{-\beta(U_{\min}-\Delta\mu^*N_B)} .
\end{equation}
Adding $fc$ to the energy gives $\langle c\rangle=-kT\,\partial\ln Z/\partial f$ at $f=0$, which contains the leading thermal change of $c$. Neglected anharmonic terms change $\ln Z$ at order $kT$.

For the SiGe model below, at 300~K and $\Delta\mu^*=0.02$~eV, the sum gives $x=0.4723$ and $c=0.55988$~nm; sampling gives $0.4734\pm0.0012$ and $0.55988\pm0.00007$~nm. At 900~K and $-0.06$~eV the fractions are 0.3155 and $0.3152\pm0.0019$. There the fluctuation formula yields $\chi=2.58$~eV$^{-1}$, and the slope between runs at $\Delta\mu^*\pm0.02$~eV is 2.60~eV$^{-1}$.

\section{A SiGe film on Si(001)}

\subsection{Model and continuum limit}

The Keating energy centred on atom $i$, with neighbours $j,k$, is
\begin{equation}
E_i=\sum_j\frac{3\alpha_{ij}}{16d_{ij}^2}(r_{ij}^2-d_{ij}^2)^2+\sum_{j<k}\frac{3\beta_{jik}}{8d_{ij}d_{ik}}\left(\mathbf r_{ij}\!\cdot\!\mathbf r_{ik}+\frac{d_{ij}d_{ik}}3\right)^2 .
\end{equation}
Rough inputs for Si and Ge are $a=0.543$ and 0.566~nm, $\alpha=48$ and 39~N/m, $\beta=14$ and 12~N/m. Mixed $d$ and $\alpha$ are means, and $\beta_{jik}=(\beta_j+2\beta_i+\beta_k)/4$. Both relaxed elements have zero energy, which fixes the origin of $\Delta\mu$.

Under diagonal strains $e_1,e_2,e_3$ every $r^2$ changes by $(a^2/8)(e_1+e_2+e_3)$ to first order. The six bond products change by $(a^2/8)(e_1-e_2-e_3)$ and its cyclic partners, twice each. With $d^2=3a^2/16$ and $8/a^3$ atoms per volume, the energy density is
\begin{equation}
\frac1{2a}\Bigl[\alpha(e_1+e_2+e_3)^2+\beta\sum_{\rm cyc}(e_1-e_2-e_3)^2\Bigr].
\end{equation}
The coefficients of $e_1^2/2$ and $e_1e_2$ are $C_{11}=(\alpha+3\beta)/a$ and $C_{12}=(\alpha-\beta)/a$. Energy curvature gives 165.7 and 62.6~GPa for Si, as these formulas do.

For a film with $a(x)$, $\alpha$ and $\beta$ linear in $x$, the in-plane strain is $\varepsilon=(a_s-a)/a$. Zero normal stress, $2C_{12}\varepsilon+C_{11}\varepsilon_{zz}=0$, gives
\begin{equation}
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\varepsilon,\qquad
\sigma_\parallel=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
\end{equation}
The energy per atom is $vM\varepsilon^2$, $v$ being the atomic volume. Let $\eta=(da/dx)/a$. On Si this energy is about $vM\eta^2x^2$; on a substrate matched at $x_0$ it is $vM\eta^2(x-x_0)^2$. The difference of their $x$ derivatives,
\begin{equation}
\delta\mu=2vM\eta^2x_0, \label{coh}
\end{equation}
is the extra $\Delta\mu^*$ needed on Si for equal composition. For $x_0=0.3$ it is 23.2~meV; the occupation sum at 900~K gives 20.9~meV. The sum lies 10\% below the continuum value. Letting $a$ and the moduli vary with $x$ in $vM\varepsilon^2$ lowers the continuum value to 22.0~meV at $x=0.37$, about half the gap; the sum without its vibrational factor $c_{\min}/\sqrt{\det H}$ gives 21.6~meV, so vibrations contribute as well. At equal $\Delta\mu^*=-0.06$~eV, replacing the substrate matched at $x_0=0.3$ by Si lowers $x$ from 0.372 to 0.316.

\subsection{The 64-atom film}

The film is held at 900~K ($kT=0.07756$~eV), $P=0$, $\Delta\mu^*=-0.06$~eV and $a_s=0.543$~nm. The mass term is 0.110~eV, so $\Delta\mu=-0.170$~eV. Atoms at the same basis site of different cubic cells are at least $a$ apart, whereas atoms sharing an energy term are at most $a/\sqrt2$ apart. They can therefore be updated together, each with its own acceptance test. Errors are standard errors over 20 independent replicas.

The run gives $x=0.3228\pm0.0012$ and $c=0.5506\pm0.0001$~nm. The continuum formulas then use $a(x)=0.543+0.3228\times0.023=0.5504$~nm and
\begin{equation}
\varepsilon=\frac{0.5430-0.5504}{0.5504}=-1.35\%,\qquad M\varepsilon=169.4\times(-0.01349)=-2.29\ \text{GPa}.
\end{equation}
The sampled in-plane stress is only $-1.33\pm0.01$~GPa. The pure-Si run explains the difference: held at the same $a_s$, it has $\sigma_\parallel=+0.85$~GPa and $c=0.5384$~nm. The classical model contracts on heating. If its free lattice constant is $a_s(1-\delta)$, the stress gives $\delta=0.851/181=0.47\%$, with $M=181$~GPa for Si. The normal constant gives
\begin{equation}
\delta\left(1+\frac{2C_{12}}{C_{11}}\right)=\frac{0.5430-0.5384}{0.5430}=0.85\%,\qquad \delta=0.48\%,
\end{equation}
in agreement. Relative to pure Si, the alloy stress is $-2.18$~GPa against $-2.29$ from the continuum, and the excess in $c$ is 0.0122 against 0.0130~nm.

The offset also affects composition. On a substrate at the model's own 900~K Si constant, the misfit would grow by $\delta$. Replacing $\eta x_0=0.0125$ by $\delta$ in \eqref{coh} gives $23.2\times0.0048/0.0125\approx9$~meV, and $\chi$ converts this to a fall of about 0.02, to $x\approx0.30$. The fixed in-plane constant is thus a physical input, to be chosen at the temperature of the run.

\subsection{The omitted logarithm, measured}

With \eqref{affine} the normal stress is $-0.013\pm0.024$~GPa. Without the logarithm it is $-0.592\pm0.023$~GPa, where \eqref{false} predicts $-0.615$~GPa. The composition falls to $0.3104\pm0.0015$ and $c$ to 0.5480~nm.

Both shifts can be estimated. The false pressure $NkT/V$ acts on the volume change per exchanged atom, $(V/N)\,c^{-1}dc/dx$, and so costs $kT\,c^{-1}dc/dx$. With $dc/dx\approx0.0130/0.323=0.040$~nm this is 5.7~meV, and $\Delta x\approx-2.58\times0.0057=-0.015$, against $-0.012\pm0.002$ sampled. By \eqref{shift}, $c$ changes by $-(0.615/154.7)\times0.55=-0.0022$~nm at fixed composition; the sampled composition change adds $0.040\times(-0.012)=-0.0005$~nm. The sum, $-0.0027$~nm, compares with $-0.0026$~nm sampled.

\subsection{Remaining errors and the real film}

Going from 8 to 64 atoms changes $x$ by $+0.008$, about three combined standard errors, so a cell-size effect of this order is likely. A harmonic estimate over sampled occupations gives 0.3226 for 64 atoms and 0.3228 for 216, which puts the remainder at 64 atoms below 0.001. For nuclear quantum effects, the leading correction per oscillator is $(\hbar\omega)^2/(24kT)$. Summed over an atom's force constants it is 3.9~meV for Si and 1.2~meV for Ge, which raises $x$ by $2.58\times0.00275=0.007$. A non-elastic mixing energy $\Omega x(1-x)$ with a rough $\Omega=10$~meV adds $\Omega(1-2x)=3.5$~meV to the exchange cost and lowers $x$ by 0.009. Each exceeds the sampling error of 0.001.

The lattice and elastic constants are close to those of real Si and Ge, and $x\approx0.3$ at 900~K is within the range of grown SiGe films. The thermal contraction is not realistic: silicon expands between room temperature and 900~K. The stress relative to pure Si is therefore the value to carry over, about $-2.2$~GPa to within some 10\%. A rough difference in expansion coefficients of 2.5 to $3.5\times10^{-6}$~K$^{-1}$ between Ge and Si, multiplied by $x$ and by the 600~K between room temperature and 900~K, adds 0.05 to 0.07\% to the misfit of 1.35\%. A larger correction has the opposite sign: the measured lattice constant of SiGe lies below the linear interpolation, and rough values give a room-temperature misfit near 1.22\% at $x=0.32$. With both corrections and room-temperature moduli the stress is about $-2.15$~GPa. A surface stress of roughly 1~N/m, spread over the critical thickness of 6.3~nm found below, amounts to 0.16~GPa.

Two assumptions can fail more seriously. The first is coherence. In isotropic elasticity the misfit force on a threading dislocation balances the line tension of the misfit segment it lays down in the interface at
\begin{equation}
h_c=\frac{b(1-\nu\cos^2\theta)}{8\pi(1+\nu)|\varepsilon|\cos\lambda}\left[\ln\frac{h_c}{b}+1\right],
\end{equation}
where $b=a_s/\sqrt2$ is now the Burgers vector length, $\theta=\lambda=60^\circ$ are its angles to the dislocation line and to the in-plane direction normal to that line, and $\nu=C_{12}/(C_{11}+C_{12})$. This gives 6.3~nm. Thicker films can lower their energy by relaxing, though kinetic barriers may delay it; relaxation would also raise the equilibrium $x$. The rise of 0.06 found above on the substrate matched at $x_0=0.3$ gives the order of magnitude but is somewhat too large. With the contraction found for Si, the free constant of the model alloy at $x=0.372$ and 900~K is about $0.5516\times(1-0.0048)=0.549$~nm, slightly below the 0.5499~nm of that substrate, which therefore stretches the film and favours Ge. The second is equilibrium itself. With rough self-diffusion values for Si, $D=500\,e^{-4.7\,\mathrm{eV}/kT}$~cm$^2$/s, the length $\sqrt{Dt}$ after one hour at 900~K is $9\times10^{-4}$~nm, far below an atomic spacing. Diffusion is faster in the alloy: with rough values for Ge, $D=13.6\,e^{-3.09\,\mathrm{eV}/kT}$~cm$^2$/s, and $\ln D$ interpolated linearly to $x=0.32$, the length is about 0.015~nm, still well below an atomic spacing. These values are for unstrained crystals; compressive strain speeds Si--Ge interdiffusion, and a barrier lower by 0.43~eV would bring the length up to a bond length. On these estimates a buried film keeps the composition it was grown with. The computed $x$ is the value towards which exchange would drive the film interior, and a growing film can approach it only where atoms are mobile, near its surface, whose energetics this periodic cell leaves out. The full set of values is in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
RING TEST (reduced units, kT=1): mean length, mean N_B
 quadrature                      3.2418 1.5015
 affine, exponent N=3, random atom: 3.2411 1.5006
 log step, exponent 4, species first: 3.2408 1.5001
 rigid planes, exponent 1: 3.2396 1.4986
INPUT lattice constants Si, Ge: 0.543 0.566 nm (rough)
INPUT stretch constants Si, Ge: 48.0 39.0 N/m (rough)
INPUT bend constants Si, Ge: 14.0 12.0 N/m (rough)
Si C11, C12 from energy curvature: 165.7 62.6 GPa
8 ATOMS, 300 K, dmu* = 0.02 eV
 Ge fraction: MC 0.4734 +- 0.0012, occupation sum 0.4723
 normal constant: MC 0.55988 +- 0.00007, sum 0.55988 nm
8 ATOMS, 900 K, dmu* = -0.06 eV
 Ge fraction: MC 0.3152 +- 0.0019, occupation sum 0.3155
 normal constant: MC 0.55098 +- 0.00016 nm
 dx/dmu: fluctuations 2.58, slope over +-0.02 eV 2.60 1/eV
COHERENCE, substrate matched at x0=0.3: a = 0.5499 nm
 Ge fraction at same dmu*: matched 0.3719, on Si 0.3155
 dmu shift: occupation sum 20.9, continuum 23.2 meV
64-ATOM FILM, 900 K, kT = 0.07756 eV, dmu* = -0.06 eV, 20 replicas/group
 mass term in dmu*: 0.1104 eV; physical dmu: -0.1704 eV
 acceptance: flip 0.299, height 0.633
 Ge fraction: 0.3228 +- 0.0012
 normal constant, alloy: 0.55060 +- 0.00010 nm
 normal constant, pure Si: 0.53838 +- 0.00009 nm
 excess over pure Si: MC 0.01222, continuum 0.01296 nm
 in-plane misfit strain: -1.349 %
 C11, C12, biaxial modulus at x: 154.7 57.7 169.4 GPa
 in-plane stress, alloy: -1.332 +- 0.010 GPa
 in-plane stress, pure Si: 0.851 +- 0.009 GPa
 difference: MC -2.183, continuum -2.285 GPa
 normal stress: -0.013 +- 0.024 GPa
LOGARITHM OMITTED
 normal stress: MC -0.592 +- 0.023, -NkT<1/V> = -0.615 GPa
 Ge fraction 0.3104 +- 0.0015; normal constant 0.54804 +- 0.00010 nm
NEGLECTED EFFECTS
 quantum free energy Si, Ge: 3.92 1.17 meV/atom
 resulting change of Ge fraction: +0.0071
 mixing parameter 10 meV (rough): change of Ge fraction -0.0091
 expansion gap 2.5e-06 1/K (rough): extra misfit 0.048 %
 critical thickness for misfit dislocations: 6.3 nm
 surface stress 1.0 N/m (rough) / that thickness: 0.158 GPa
 cell size, 64 minus 8 atoms: x +0.0076, c -0.00037 nm
 diffusion inputs (rough): 500 cm2/s, 4.7 eV, 3600 s
 bulk diffusion length: 9.3e-04 nm
\end{verbatim}
